# Open-circuit pyroelectric field in a warmed aluminium nitride film: test program

```python
# Result under test: a polar film warmed by dT with no charge transfer
# acquires the field E = -p*dT/(eps0*eps_r), about 8.8 kV/cm for AlN.
# p: pyroelectric coefficient of the mounted film, C/(m^2 K), with charge
# and polarization referred to the initial face area
# eps_r: relative permittivity of the mounted film; d: thickness; A: area
# Positive z is the film normal. Material parameters are rough typical values.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0, e as q, c as c_light
from scipy.integrate import quad, solve_ivp

p, dT, eps_r = 7e-6, 10.0, 9.0
d, A, T0 = 1e-6, 1e-6, 300.0
eps = eps0 * eps_r
dP = p * dT
E_open = dP / eps
kVcm = 1e5                      # V/m in one kV/cm
assert abs(E_open / kVcm - 8.8) < 0.05

# Gaussian route: charge in statC, field in statV/cm
dP_gauss = dP * (10 * c_light) / 1e4
E_gauss = 4 * np.pi * dP_gauss / eps_r
E_from_gauss = E_gauss * (c_light / 1e6) * 100
assert abs(E_from_gauss / E_open - 1) < 1e-6

# Coulomb's law at the centre of a disc-shaped film. The lattice response
# is found by damped iteration, taking the polarization as uniform.
R = np.sqrt(A / np.pi)
u_max = R / (d / 2)
edges = [0, 1, 10, 100, u_max]
N = sum(quad(lambda u: u / (1 + u * u)**1.5, a, b)[0]
        for a, b in zip(edges[:-1], edges[1:]))
E_disc = 0.0
for _ in range(60):
    P_total = dP + eps0 * (eps_r - 1) * E_disc
    E_disc += 0.1 * (-N * P_total / eps0 - E_disc)
edge_change = abs(E_disc) / E_open - 1
assert E_disc < 0 and abs(edge_change) < 2e-4


def poisson_film_field(gap, n=40):
    """Film plus vacuum gap between shorted plates; returns field in film."""
    h = np.r_[np.full(n, d / n), np.full(n, gap / n)]
    er = np.r_[np.full(n, eps_r), np.ones(n)]
    pol = np.r_[np.full(n, dP / eps0), np.zeros(n)]
    g = er / h
    M = np.zeros((2 * n - 1, 2 * n - 1))
    rhs = np.zeros(2 * n - 1)
    for i in range(2 * n - 1):  # D is equal in the cells on both sides
        M[i, i] = g[i] + g[i + 1]
        if i > 0:
            M[i, i - 1] = -g[i]
        if i < 2 * n - 2:
            M[i, i + 1] = -g[i + 1]
        rhs[i] = pol[i] - pol[i + 1]
    phi = np.linalg.solve(M, rhs)
    return -phi[n - 1] / d


assert abs(poisson_film_field(1e4 * d) / (-E_open) - 1) < 1e-4
C_load = 10e-12
C_film = eps * A / d
E_load = dP / (eps + C_load * d / A)
assert abs(poisson_film_field(eps0 * A / C_load) / (-E_load) - 1) < 1e-8

# Leakage during a linear temperature ramp, with resistivity held constant
rho = 1e12                      # ohm m
tau = eps * rho
ramp_field = {}
for t_ramp in (1.0, 100.0):
    sol = solve_ivp(lambda t, y: [-1 / t_ramp - y[0] / tau],
                    (0, t_ramp), [0.0], rtol=1e-9, atol=1e-12)
    factor = tau / t_ramp * (1 - np.exp(-t_ramp / tau))
    assert abs(sol.y[0, -1] + factor) < 1e-6
    ramp_field[t_ramp] = factor * E_open

# Mounted film: s1, s3 are strains beyond free thermal expansion.
# The substrate is taken to warm by the same dT as the film.
s1, s3, F, c11, c12, c13, c33, e31, e33, ec, pol = sp.symbols(
    's1 s3 F c11 c12 c13 c33 e31 e33 ec pol')
sa, sb = sp.symbols('sa sb')
H = (c11 * (sa**2 + sb**2) / 2 + c33 * s3**2 / 2 + c12 * sa * sb
     + c13 * (sa + sb) * s3 - F * (e31 * (sa + sb) + e33 * s3)
     - ec * F**2 / 2 - pol * F)
stress = sp.diff(H, s3).subs({sa: s1, sb: s1})
D = -sp.diff(H, F).subs({sa: s1, sb: s1})
F_solved = sp.solve([stress, D], [s3, F], dict=True)[0][F]
field_fn = sp.lambdify((s1, c13, c33, e31, e33, ec, pol), F_solved)

C13, C33, E31, E33 = 110e9, 390e9, -0.6, 1.5
alpha_film, alpha_Si = 4.2e-6, 2.6e-6
m = alpha_Si - alpha_film
p_mount = 2 * (E31 - E33 * C13 / C33) * m
eps_extra = E33**2 / C33
mounted = {}
for sign in (1, -1):
    predicted = -(sign * p + p_mount) * dT / eps
    solved = field_fn(m * dT, C13, C33, E31, E33,
                      eps - eps_extra, sign * dP)
    assert abs(solved / predicted - 1) < 1e-9
    mounted[sign] = abs(solved)
E_if_clamped = dP / (eps + eps_extra)
solved = field_fn(0.0, C13, C33, E31, E33, eps, dP)
assert abs(solved / (-E_if_clamped) - 1) < 1e-9

# Drift of p, assumed proportional to an Einstein heat capacity
theta = 800.0


def heat_capacity(T):
    x = theta / T
    return (x / 2 / np.sinh(x / 2))**2


p_drift = quad(heat_capacity, T0, T0 + dT)[0] / dT / heat_capacity(T0) - 1

# Rough input ranges and breakdown field
p_low, p_high, er_low, er_high = 6e-6, 8e-6, 8.5, 9.5
E_low = p_low * dT / (eps0 * er_high)
E_high = p_high * dT / (eps0 * er_low)
E_break = 5e8                   # V/m
n_area = dP / q / 1e4
n_volume = dP / (q * d) / 1e6

print(f"Pyroelectric coefficient magnitude: {p*1e6:.1f} uC/(m^2 K)")
print(f"Start temperature: {T0:.0f} K; warming: {dT:.0f} K")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"Film permittivity: {eps:.4e} F/m")
print(f"Polarization change: {dP*1e6:.1f} uC/m^2")
print(f"Polarization change: {dP*1e2:.4f} uC/cm^2")
print(f"Open-circuit field: {E_open/kVcm:.3f} kV/cm")
print(f"Open-circuit field: {E_open:.3e} V/m")
print(f"Gaussian polarization change: {dP_gauss:.2f} statC/cm^2")
print(f"Gaussian field: {E_gauss:.2f} statV/cm")
print(f"Film thickness: {d*1e6:.1f} um; area: {A*1e6:.1f} mm^2")
print(f"Open-circuit voltage: {E_open*d:.3f} V")
print(f"Equivalent elementary charges: {n_area:.2e} cm^-2")
print(f"Same charge spread through film: {n_volume:.2e} cm^-3")
print(f"Rough p range: {p_low*1e6:.1f} to {p_high*1e6:.1f} uC/(m^2 K)")
print(f"Rough permittivity range: {er_low:.1f} to {er_high:.1f}")
print(f"Field range: {E_low/kVcm:.1f} to {E_high/kVcm:.1f} kV/cm")
print(f"Disc radius: {R*1e6:.0f} um")
print(f"Finite-width change at centre, bare film in vacuum: {edge_change*100:.4f} %")
print(f"Film capacitance: {C_film*1e12:.1f} pF")
print(f"Load capacitance: {C_load*1e12:.1f} pF")
print(f"Field with load: {E_load/kVcm:.2f} kV/cm")
print(f"Rough resistivity, held constant: {rho*100:.1e} ohm cm")
print(f"Leakage time: {tau:.1f} s")
for t_ramp, value in ramp_field.items():
    print(f"Field after {t_ramp:.0f} s ramp: {value/kVcm:.2f} kV/cm")
print(f"Rough c13, c33: {C13/1e9:.0f}, {C33/1e9:.0f} GPa")
print(f"Rough e31, e33: {E31:.2f}, {E33:.2f} C/m^2")
print(f"Rough in-plane expansion, AlN (high-temperature mean): {alpha_film*1e6:.1f} 1e-6/K")
print(f"Rough expansion, silicon (near room temperature): {alpha_Si*1e6:.1f} 1e-6/K")
print(f"Substrate term in p (upper estimate): {p_mount*1e6:.2f} uC/(m^2 K)")
print(f"Substrate term relative to p (upper estimate): {abs(p_mount)/p*100:.0f} %")
print(f"Field if p_free=+7 on silicon, with that upper estimate: {mounted[1]/kVcm:.1f} kV/cm")
print(f"Field if p_free=-7 on silicon, with that upper estimate: {mounted[-1]/kVcm:.1f} kV/cm")
print(f"Piezoelectric part of permittivity: {eps_extra/eps0:.2f} (relative)")
print(f"Field if 9 is the clamped value: {E_if_clamped/kVcm:.2f} kV/cm")
print(f"Assumed Einstein temperature: {theta:.0f} K")
print(f"Mean rise of p over the interval: {p_drift*100:.1f} %")
print(f"Rough breakdown field: {E_break/1e8:.1f} MV/cm")
print(f"Field relative to breakdown: {E_open/E_break*100:.2f} %")
print("PASS")
```

It prints:

```
Pyroelectric coefficient magnitude: 7.0 uC/(m^2 K)
Start temperature: 300 K; warming: 10 K
Relative permittivity: 9.0
Vacuum permittivity: 8.8542e-12 F/m
Film permittivity: 7.9688e-11 F/m
Polarization change: 70.0 uC/m^2
Polarization change: 0.0070 uC/cm^2
Open-circuit field: 8.784 kV/cm
Open-circuit field: 8.784e+05 V/m
Gaussian polarization change: 20.99 statC/cm^2
Gaussian field: 29.30 statV/cm
Film thickness: 1.0 um; area: 1.0 mm^2
Open-circuit voltage: 0.878 V
Equivalent elementary charges: 4.37e+10 cm^-2
Same charge spread through film: 4.37e+14 cm^-3
Rough p range: 6.0 to 8.0 uC/(m^2 K)
Rough permittivity range: 8.5 to 9.5
Field range: 7.1 to 10.6 kV/cm
Disc radius: 564 um
Finite-width change at centre, bare film in vacuum: -0.0099 %
Film capacitance: 79.7 pF
Load capacitance: 10.0 pF
Field with load: 7.80 kV/cm
Rough resistivity, held constant: 1.0e+14 ohm cm
Leakage time: 79.7 s
Field after 1 s ramp: 8.73 kV/cm
Field after 100 s ramp: 5.00 kV/cm
Rough c13, c33: 110, 390 GPa
Rough e31, e33: -0.60, 1.50 C/m^2
Rough in-plane expansion, AlN (high-temperature mean): 4.2 1e-6/K
Rough expansion, silicon (near room temperature): 2.6 1e-6/K
Substrate term in p (upper estimate): 3.27 uC/(m^2 K)
Substrate term relative to p (upper estimate): 47 %
Field if p_free=+7 on silicon, with that upper estimate: 12.9 kV/cm
Field if p_free=-7 on silicon, with that upper estimate: 4.7 kV/cm
Piezoelectric part of permittivity: 0.65 (relative)
Field if 9 is the clamped value: 8.19 kV/cm
Assumed Einstein temperature: 800 K
Mean rise of p over the interval: 1.7 %
Rough breakdown field: 5.0 MV/cm
Field relative to breakdown: 0.18 %
PASS
```
